# The Trott–Palmer R1rho rate and its tilt-corrected peak at the minor site: verification in Python

```python
"""Two-site R1rho relaxation: the Trott-Palmer rate against the full matrix.

Result under test: the real eigenvalue -r closest to zero of the 6x6
Bloch-McConnell matrix obeys, for minor population pB -> 0,
  r = sin^2(theta) pA pB D^2 k / (k^2 + wA^2 wB^2 / we^2) + O(pB^2),
and r/sin^2(theta) peaks with the carrier on the minor site B, whereas r
itself has its largest value on the major-site side.
Symbols: k total exchange rate; D = Omega_B - Omega_A; w1 spin-lock
amplitude (along x); c = carrier - Omega_A; dA = -c, dB = D - c offsets;
wA, wB, we effective fields of A, B and the population average;
theta = tilt of the average field from z. Rates in 1/s, frequencies in rad/s.
"""
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar


def precession(offset, w1):
    return np.array([[0, -offset, 0], [offset, 0, -w1], [0, w1, 0]], float)


def bloch_mcconnell(c, pB, k, D, w1, R1=0.0, R2=0.0):
    one = np.eye(3)
    relax = np.diag([R2, R2, R1])
    return np.block([
        [precession(-c, w1) - pB*k*one - relax, (1 - pB)*k*one],
        [pB*k*one, precession(D - c, w1) - (1 - pB)*k*one - relax]])


def locked_rate(*args, **kwargs):
    ev = np.linalg.eigvals(bloch_mcconnell(*args, **kwargs))
    e = ev[np.argmin(abs(ev))]
    assert abs(e.imag) < 1e-8*max(abs(ev))
    return -e.real


def sin2(c, pB, D, w1):
    return w1**2/(w1**2 + (pB*D - c)**2)


def trott_palmer(c, pB, k, D, w1):
    wA2, wB2 = w1**2 + c**2, w1**2 + (D - c)**2
    we2 = w1**2 + (pB*D - c)**2
    return w1**2/we2*pB*(1 - pB)*D**2*k/(k**2 + wA2*wB2/we2)


def peak(func, low, high):
    res = minimize_scalar(lambda c: -func(c), bounds=(low, high),
                          method="bounded", options={"xatol": 1e-4})
    return res.x, -res.fun


# --- Exact symbolic low-order coefficients of the characteristic polynomial
p, kk, a, b, w, lam = sp.symbols("p k a b w lam")


def sym_prec(offset):
    return sp.Matrix([[0, -offset, 0], [offset, 0, -w], [0, w, 0]])


I3 = sp.eye(3)
top = (sym_prec(a) - p*kk*I3).row_join((1 - p)*kk*I3)
bottom = (p*kk*I3).row_join(sym_prec(b) - (1 - p)*kk*I3)
coeffs = top.col_join(bottom).charpoly(lam).all_coeffs()
mean = (1 - p)*a + p*b
a0 = kk**2*w**2*p*(1 - p)*(b - a)**2
a1 = kk*(kk**2*(w**2 + mean**2) + (w**2 + a**2)*(w**2 + b**2))
assert sp.expand(coeffs[-1] - a0) == 0
assert sp.expand(coeffs[-2] - a1) == 0

# --- Reduced polynomial, harmonic sum and lower bound, random parameters
rng = np.random.default_rng(4)
for _ in range(200):
    q = rng.uniform(0.01, 0.99)
    kx, Dx, wx = rng.uniform(0.3, 3.0, 3)
    cx = rng.uniform(-3, 5)
    x = rng.uniform(0.1, 2.0)
    L = bloch_mcconnell(cx, q, kx, Dx, wx)
    dm, dp = q*Dx - cx, (1 - q)*Dx - cx
    eps, kap = q*(1 - q)*Dx**2, x + kx
    d = kap**2 + wx**2 + dp**2
    P = kap*d*(x*((x + eps*kap/d)*(x + eps*(kap**2 + wx**2)/(kap*d))
                  + (dm - eps*dp/d)**2) + wx**2*(x + eps*kap/d))
    assert np.isclose(P, np.linalg.det(x*np.eye(6) - L), rtol=1e-8)
    rate = trott_palmer(cx, q, kx, Dx, wx)
    assert np.isclose(np.trace(np.linalg.inv(-L))*rate, 1, rtol=1e-7)
    ev = np.linalg.eigvals(L)
    assert np.all(ev.real < 0)
    real_rates = -ev.real[abs(ev.imag) < 1e-10]
    assert np.all(real_rates >= rate*(1 - 1e-8))

# --- Worked example
pB, k, D, w1, R1, R2 = 0.01, 400.0, 2000.0, 300.0, 1.5, 8.0
print(f"minor population pB = {pB}")
print(f"exchange rate k = {k:.0f} 1/s")
print(f"shift difference D = {D:.0f} rad/s = {D/(2*np.pi):.1f} Hz")
print(f"spin-lock amplitude w1 = {w1:.0f} rad/s")
print(f"intrinsic R1 = {R1} 1/s, R2 = {R2} 1/s")
print("carrier c from A (rad/s) | sin^2 | exact r (1/s) | "
      "Trott-Palmer (1/s) | exact r/sin^2 (1/s)")
for c in (-500.0, 0.0, 500.0, 1000.0, 1500.0, 2000.0, 2500.0):
    r, tp, s2 = (locked_rate(c, pB, k, D, w1),
                 trott_palmer(c, pB, k, D, w1), sin2(c, pB, D, w1))
    assert 0 <= r/tp - 1 < 0.04
    print(f"{c:7.0f} | {s2:.5f} | {r:.4f} | {tp:.4f} | {r/s2:.3f}")

# --- The error is second order in the minor population
for c in (0.0, D):
    err = [locked_rate(c, q, k, D, w1) - trott_palmer(c, q, k, D, w1)
           for q in (0.002, 0.001)]
    assert abs(err[0]/err[1] - 4) < 0.15
    print(f"error ratio on halving pB from 0.002, c={c:.0f} rad/s: "
          f"{err[0]/err[1]:.3f}")

# --- Loss of locked magnetization per visit to B, by quadrature
for name, c in (("A", 0.0), ("B", D)):
    n = np.array([w1, 0, -c])/np.hypot(w1, c)
    WB = precession(D - c, w1)
    loss = quad(lambda t: k*np.exp(-k*t)*(1 - n @ expm(WB*t) @ n),
                0, 30/k, limit=300, epsabs=1e-9)[0]
    formula = w1**2/(w1**2 + c**2)*D**2/(k**2 + w1**2 + (D - c)**2)
    assert abs(loss - formula) < 1e-7
    print(f"loss per visit, carrier on {name}: {loss:.4f}; "
          f"pB*k*loss = {pB*k*loss:.4f} 1/s")

# --- Tilt-corrected profile: peak on B, position error linear in pB, width


def corrected(c, q=pB):
    return locked_rate(c, q, k, D, w1)/sin2(c, q, D, w1)


scan = np.arange(-2000.0, 5001.0, 10.0)
best = scan[np.argmax([corrected(c) for c in scan])]
assert abs(best - D) <= 20
c1, h1 = peak(corrected, D - 300, D + 300)
c2, h2 = peak(lambda c: corrected(c, pB/2), D - 300, D + 300)
assert abs(c1 - D) < pB*D and 1.7 < (c1 - D)/(c2 - D) < 2.3
half = np.hypot(k, w1)
for side in (-1, 1):
    assert abs(corrected(D + side*half, 1e-4)/corrected(D, 1e-4) - 0.5) < 2e-3
print(f"exact peak of r/sin^2: c = {c1:.2f} rad/s = {c1/(2*np.pi):.2f} Hz")
print(f"its distance from B: {c1 - D:.3f} rad/s; with pB/2: {c2 - D:.3f} rad/s")
print(f"height of that peak: {h1:.3f} 1/s")
print(f"first-order height pB D^2 k/(k^2+w1^2): {pB*D**2*k/half**2:.3f} 1/s")
print(f"first-order full width: {2*half:.1f} rad/s")

# --- Bare profile: extrema, side of the global maximum, secondary maximum
roots = np.roots([2, -3*D, D**2 + 2*w1**2 + k**2, -w1**2*D])
assert np.all(abs(roots.imag) < 1e-8)
roots = np.sort(roots.real)
for root in (roots[0], roots[2]):
    found = peak(lambda c: locked_rate(c, 1e-4, k, D, w1),
                 root - 150, root + 150)[0]
    assert abs(found - root) < 1.0
bare = [locked_rate(c, pB, k, D, w1) for c in scan]
assert scan[np.argmax(bare)] < D/2
mA, hA = peak(lambda c: locked_rate(c, pB, k, D, w1), -200, 400)
mB, hB = peak(lambda c: locked_rate(c, pB, k, D, w1), 1500, 2300)
assert hA > hB
print("cubic roots (max, min, max): "
      + ", ".join(f"{x:.1f}" for x in roots) + " rad/s")
print(f"exact main maximum of r: {hA:.4f} 1/s at c = {mA:.1f} rad/s")
print(f"exact secondary maximum of r: {hB:.4f} 1/s at c = {mB:.1f} rad/s")


def count_maxima(kx):
    y = np.array([locked_rate(c, 1e-4, kx, D, w1)
                  for c in np.arange(-300.0, 2500.0, 5.0)])
    return int(np.sum((y[1:-1] > y[:-2]) & (y[1:-1] > y[2:])))


k_limit = brentq(lambda x: (D**2 - 4*w1**2 - 2*x**2)**3 - 27*x**4*D**2,
                 1.0, np.sqrt((D**2 - 4*w1**2)/2))
assert count_maxima(0.97*k_limit) == 2 and count_maxima(1.03*k_limit) == 1
print(f"first-order limit for a secondary maximum: k = {k_limit:.1f} 1/s")

# --- Meaning of the eigenvalue: decay of spin-locked magnetization
L = bloch_mcconnell(D, pB, k, D, w1)
n = np.array([w1, 0, pB*D - D])
n /= np.linalg.norm(n)
t = 0.5
end = expm(L*t) @ np.concatenate([(1 - pB)*n, pB*n])
signal = n @ (end[:3] + end[3:])
single = np.exp(-locked_rate(D, pB, k, D, w1)*t)
assert abs(signal - single) < 0.02
print(f"locked signal after {t} s, carrier on B: {signal:.4f}; "
      f"exp(-r t): {single:.4f}")
ev = np.linalg.eigvals(bloch_mcconnell(0.0, pB, k, D, w1))
slow_precessing = min(-ev.real[abs(ev.imag) > 1.0])
assert slow_precessing < locked_rate(0.0, pB, k, D, w1)
print(f"slowest precessing mode, carrier on A: {slow_precessing:.4f} 1/s")

# --- Intrinsic relaxation included
for name, c in (("A", 0.0), ("B", D)):
    s2 = sin2(c, pB, D, w1)
    full = locked_rate(c, pB, k, D, w1, R1=R1, R2=R2)
    rex = trott_palmer(c, pB, k, D, w1)
    model = R1*(1 - s2) + R2*s2 + rex
    assert abs(full - model) < 0.05*rex
    print(f"carrier on {name}: R1rho exact {full:.4f}, formula {model:.4f} 1/s; "
          f"effective R2 exact {(full - R1*(1 - s2))/s2:.2f} 1/s")

# --- Equal populations, carrier midway: in the mode closest to zero each site
# is locked near its own effective field, and the two x components cancel
ev, vec = np.linalg.eig(bloch_mcconnell(D/2, 0.5, k, D, w1))
i = np.argmin(abs(ev))
total = vec[:3, i] + vec[3:, i]
overlap = abs(total[0])/np.linalg.norm(total)
assert abs(ev[i].imag) < 1e-8 and overlap < 1e-6
print(f"pB=0.5, carrier midway: eigenvalue rate {-ev[i].real:.3f} 1/s, "
      f"Trott-Palmer {trott_palmer(D/2, 0.5, k, D, w1):.3f} 1/s")
print(f"x component of that mode summed over both sites below 1e-6: {overlap < 1e-6}")

print("ALL CHECKS PASSED")
```

Output:

```
minor population pB = 0.01
exchange rate k = 400 1/s
shift difference D = 2000 rad/s = 318.3 Hz
spin-lock amplitude w1 = 300 rad/s
intrinsic R1 = 1.5 1/s, R2 = 8.0 1/s
carrier c from A (rad/s) | sin^2 | exact r (1/s) | Trott-Palmer (1/s) | exact r/sin^2 (1/s)
   -500 | 0.24972 | 0.6452 | 0.6441 | 2.584
      0 | 0.99558 | 3.7651 | 3.7264 | 3.782
    500 | 0.28090 | 1.6915 | 1.6834 | 6.022
   1000 | 0.08568 | 1.0547 | 1.0512 | 12.309
   1500 | 0.03947 | 1.2347 | 1.2285 | 31.285
   2000 | 0.02244 | 1.4233 | 1.4118 | 63.424
   2500 | 0.01442 | 0.4528 | 0.4520 | 31.398
error ratio on halving pB from 0.002, c=0 rad/s: 4.006
error ratio on halving pB from 0.002, c=2000 rad/s: 4.008
loss per visit, carrier on A: 0.9412; pB*k*loss = 3.7647 1/s
loss per visit, carrier on B: 0.3521; pB*k*loss = 1.4083 1/s
exact peak of r/sin^2: c = 1999.43 rad/s = 318.22 Hz
its distance from B: -0.569 rad/s; with pB/2: -0.282 rad/s
height of that peak: 63.424 1/s
first-order height pB D^2 k/(k^2+w1^2): 64.000 1/s
first-order full width: 1000.0 rad/s
cubic roots (max, min, max): 44.1, 1097.5, 1858.4 rad/s
exact main maximum of r: 3.8471 1/s at c = 45.0 rad/s
exact secondary maximum of r: 1.5210 1/s at c = 1860.3 rad/s
first-order limit for a secondary maximum: k = 663.9 1/s
locked signal after 0.5 s, carrier on B: 0.4913; exp(-r t): 0.4908
slowest precessing mode, carrier on A: 2.6715 1/s
carrier on A: R1rho exact 11.7636, formula 11.6977 1/s; effective R2 exact 11.81 1/s
carrier on B: R1rho exact 3.0545, formula 3.0577 1/s; effective R2 exact 70.77 1/s
pB=0.5, carrier midway: eigenvalue rate 33.403 1/s, Trott-Palmer 29.938 1/s
x component of that mode summed over both sites below 1e-6: True
ALL CHECKS PASSED
```
